# Equilibrium Charge States of Dangling Bonds in Amorphous Silicon

A silicon atom in an amorphous network may have three bonded neighbours instead of four. Its fourth orbital, the dangling bond, can hold zero, one or two electrons. With one electron the defect is neutral and is called $D^0$; with none it is $D^+$, and with two it is $D^-$. This problem asks how many defects are in each charge state at temperature $T$.

**The model.** Measured from the empty defect, the total energies are

$$E(D^+)=0,\qquad E(D^0)=\varepsilon,\qquad E(D^-)=2\varepsilon+U .$$

The correlation energy is therefore

$$U=E(D^+)+E(D^-)-2E(D^0),$$

the energy needed to turn two neutral defects into one positive and one negative defect. Repulsion between the two electrons raises $U$. Each energy belongs to the relaxed atomic positions of its own charge state, and this relaxation can lower $U$, even below zero.

The orbital is non-degenerate apart from spin, and there are no other low-lying electronic states. The defects do not interact, their density is fixed, and they exchange electrons with the rest of the solid until equilibrium is reached. The vibrational partition function is taken to be the same in all three charge states, so that it cancels from their ratios; otherwise $\varepsilon$ and $U$ must be read as free energies. There is no magnetic field until part (f).

Let $\mu$ be the Fermi level, $k$ the Boltzmann constant, $m=\mu-\varepsilon$ and $\kappa=e^{-U/kT}$. The fractions of defects in the three states are $f_+$, $f_0$ and $f_-$.

**Numerical case.** The round parameters are $U=0.20$ eV, $T=300$ K and a defect density of $10^{16}\ \mathrm{cm^{-3}}$. They are chosen for illustration and are not measured values. Then $kT=0.025852$ eV and $\kappa=4.367\times10^{-4}$. The numerical output follows the text.

## (a) Populations at a given Fermi level

**Question.** List the electronic states of one defect and find $f_+$, $f_0$ and $f_-$. What remains at low temperature?

**Solution.** With $n_\uparrow$ and $n_\downarrow$ the occupation numbers of the two spin states, the energies above are those of

$$H=\varepsilon(n_\uparrow+n_\downarrow)+U n_\uparrow n_\downarrow .$$

A defect that exchanges electrons with a reservoir occupies a state of energy $E$ and electron number $N$ with probability proportional to $e^{-(E-\mu N)/kT}$. There are four states:

- Empty: $E-\mu N=0$.
- One electron, spin up: $E-\mu N=\varepsilon-\mu=-m$.
- One electron, spin down: again $-m$.
- Two electrons: $E-\mu N=2\varepsilon+U-2\mu=U-2m$.

The Pauli principle allows two electrons in one orbital only with opposite spins, which is a single state, a spin singlet. The weights of $D^+$, $D^0$ and $D^-$ are thus 1, 2 and 1 times their Boltzmann factors. Adding the four terms gives

$$Z=1+2e^{m/kT}+e^{(2m-U)/kT},$$

$$f_+=\frac1Z,\qquad f_0=\frac{2e^{m/kT}}{Z},\qquad f_-=\frac{e^{(2m-U)/kT}}{Z}.$$

As $T\to0$ the state with the lowest $E-\mu N$ wins. For $U>0$ this is $D^+$ when $m<0$, $D^0$ when $0<m<U$, and $D^-$ when $m>U$. For $U<0$, $D^0$ would have to satisfy both $m>0$ and $m<U$, which is impossible. The defect then passes directly from $D^+$ to $D^-$ where $0=U-2m$, that is, at $m=U/2$.

In the numerical case, take $m=0.10$ eV. Then $e^{m/kT}=e^{U/2kT}=\kappa^{-1/2}\approx47.9$, and the three weights are $1$, $95.7$ and $1$. Hence $f_0=95.7/97.7\approx0.980$ and $f_+=f_-\approx0.0102$. At $m=0$ the weights are $1$, $2$ and $\kappa$, so about one third of the defects are positive and two thirds neutral, although $D^+$ and $D^0$ have equal $E-\mu N$.

## (b) The same result by counting

**Question.** Consider $M$ defects holding a fixed total number $N_e$ of electrons. Obtain the populations by counting arrangements, and identify $\mu$.

**Solution.** Let $N_+$, $N_0$ and $N_-$ be the numbers of defects in each state. The charge states can be assigned to the defects in $M!/(N_+!N_0!N_-!)$ ways, and each neutral defect has two spin directions, so

$$W=\frac{M!}{N_+!\,N_0!\,N_-!}\,2^{N_0}.$$

The free energy of such a distribution is

$$F=\varepsilon N_0+(2\varepsilon+U)N_- -kT\ln W .$$

It must be minimized with $N_++N_0+N_-=M$ and $N_0+2N_-=N_e$. Introduce multipliers $\alpha$ and $\mu$ and make

$$F-\alpha(N_++N_0+N_-)-\mu(N_0+2N_-)$$

stationary. For large numbers, Stirling's formula $\ln N!\approx N\ln N-N$ gives $d\ln N!/dN\approx\ln N$. The three derivatives vanish when

$$kT\ln N_+-\alpha=0,$$

$$\varepsilon+kT\ln N_0-kT\ln2-\alpha-\mu=0,$$

$$2\varepsilon+U+kT\ln N_- -\alpha-2\mu=0 .$$

Solving each for its population,

$$N_+=e^{\alpha/kT},\qquad N_0=2e^{\alpha/kT}e^{m/kT},\qquad N_-=e^{\alpha/kT}e^{(2m-U)/kT}.$$

Their sum is $M$, so $e^{\alpha/kT}=M/Z$, and the fractions of part (a) follow. The stationary point is a minimum, because the second-order change of $F$ is $\tfrac12kT\sum_i(\delta N_i)^2/N_i>0$.

The multiplier $\mu$ equals $\partial F/\partial N_e$ at fixed $M$: it is the free energy per added electron. In equilibrium it must equal the Fermi level of the rest of the solid. The spin factor now appears as an entropy $k\ln2$ for each neutral defect.

## (c) Levels of equal population

**Question.** At which Fermi levels are two neighbouring charge states equally populated? For which $U$ can $D^0$ be the most probable state?

**Solution.** Setting $f_+=f_0$ gives $1=2e^{m/kT}$, hence

$$\mu_{+/0}=\varepsilon-kT\ln2 .$$

Setting $f_0=f_-$ gives $2e^{m/kT}=e^{(2m-U)/kT}$. Division by $e^{m/kT}$ leaves $2=e^{(m-U)/kT}$, hence

$$\mu_{0/-}=\varepsilon+U+kT\ln2 .$$

The spin entropy favours $D^0$ and pushes both levels outwards. Their separation is

$$\mu_{0/-}-\mu_{+/0}=U+2kT\ln2 .$$

In the numerical case $kT\ln2=0.0179$ eV. The levels lie at $-0.0179$ eV and $0.2179$ eV from $\varepsilon$, and their separation is $0.236$ eV, not $0.20$ eV.

$D^0$ is more probable than $D^+$ above the first level and more probable than $D^-$ below the second. Both conditions can hold only if the separation is positive:

$$U>-2kT\ln2 .$$

At 300 K this limit is $-0.036$ eV. A slightly negative $U$ therefore still leaves a range of Fermi levels in which $D^0$ is the most probable of the three states. This range disappears as $T\to0$, in agreement with part (a).

## (d) The largest neutral fraction

**Question.** Find a relation between the populations that does not contain $\mu$. Then find the largest possible $f_0$, and determine what would change if the spin factor were left out.

**Solution.** From part (a), the factors of $Z$ cancel in

$$\frac{f_+f_-}{f_0^2}=\frac{e^{(2m-U)/kT}}{4e^{2m/kT}}=\frac{\kappa}{4}.$$

This is the law of mass action for $2D^0\rightleftharpoons D^++D^-$. The factor $1/4$ comes from the two spin directions of each of the two neutral defects.

To maximize $f_0$, minimize the ratio of charged to neutral defects:

$$\frac{1-f_0}{f_0}=\frac{f_++f_-}{f_0}=\frac12\left[e^{-m/kT}+e^{(m-U)/kT}\right].$$

Put $m=U/2+s$. Both terms then contain $e^{-U/2kT}$, and

$$\frac{1-f_0}{f_0}=e^{-U/2kT}\,\frac{e^{-s/kT}+e^{s/kT}}2=e^{-U/2kT}\cosh\frac{s}{kT}.$$

The hyperbolic cosine has its minimum, 1, at $s=0$. The maximum is therefore at $\mu=\varepsilon+U/2$, with

$$f_0^{\max}=\frac1{1+e^{-U/2kT}} .$$

At this point $2m-U=0$, so $f_+=f_-$ and the mean charge is zero. The maximum exceeds one half if and only if $U>0$. At $U=0$ the fractions $f_+,f_0,f_-$ are $1/4,1/2,1/4$, as expected when each spin state is filled independently with probability one half.

For the numerical case, $e^{-U/2kT}=\sqrt\kappa\approx0.0209$ and $f_0^{\max}=1/1.0209\approx0.980$. The density of neutral defects, and hence of unpaired spins, is $9.80\times10^{15}\ \mathrm{cm^{-3}}$. The positive and negative defects have densities of $1.02\times10^{14}\ \mathrm{cm^{-3}}$ each. At 500 K, with the same $U$, the largest neutral fraction falls to $0.911$.

If $D^0$ had weight 1, the ratio of charged to neutral defects would be twice as large at every $\mu$, and the maximum would be $1/(1+2e^{-U/2kT})$. The neutral fraction would change only from $0.980$ to $0.960$, but the charged fraction would rise from $0.0205$ to $0.0401$. The error is nearly a factor of two in the minority populations.

Now reverse the sign and take $U=-0.20$ eV. At $\mu=\varepsilon+U/2$, the charged fractions are $0.490$ each and the neutral fraction is $0.0205$. This equals the charged fraction found for $U=+0.20$ eV, because

$$\frac1{1+e^{|U|/2kT}}=\frac{e^{-|U|/2kT}}{1+e^{-|U|/2kT}}=1-\frac1{1+e^{-|U|/2kT}}.$$

Only $2.05\times10^{14}$ of the $10^{16}$ defects per $\mathrm{cm^3}$ now carry an unpaired spin. In this model a small spin density does not by itself imply a small defect density.

## (e) Populations at a fixed mean charge

**Question.** Suppose that neutrality of the whole sample fixes the mean defect charge $q=f_+-f_-$, in units of the elementary charge, with $|q|<1$. Find the populations and the Fermi level for either sign of $U$.

**Solution.** Such a condition arises, for example, when a known density of ionized donors is balanced by the defects and free carriers are negligible. Donors at 0.3 times the defect density require $q=-0.3$. The example keeps the defect density fixed and ignores other localized states; in hydrogenated amorphous silicon, doping also creates dangling bonds and band-tail states hold charge, and neither effect is in this model.

Combining $f_++f_-=1-f_0$ with $f_+-f_-=q$ gives

$$f_\pm=\frac{1-f_0\pm q}{2},\qquad 4f_+f_-=(1-f_0)^2-q^2 .$$

By mass action the last expression equals $\kappa f_0^2$. Expanding the square and collecting terms,

$$(1-\kappa)f_0^2-2f_0+1-q^2=0 .$$

For $\kappa\ne1$ the roots are $(1\mp S)/(1-\kappa)$, where

$$S=\sqrt{1-(1-\kappa)(1-q^2)}=\sqrt{\kappa+q^2(1-\kappa)} .$$

The root with $+S$ is larger than 1 for $\kappa<1$ and negative for $\kappa>1$, so it is rejected. In the other root, multiply numerator and denominator by $1+S$ and use $1-S^2=(1-\kappa)(1-q^2)$:

$$f_0=\frac{1-q^2}{1+\sqrt{\kappa+q^2(1-\kappa)}} .$$

For $\kappa=1$ the equation is linear and gives $f_0=(1-q^2)/2$, which this formula reproduces. The root is physical: $S^2-q^2=\kappa(1-q^2)>0$, so $S>|q|$ and $f_0<(1-q^2)/(1+|q|)=1-|q|$. Both charged fractions are therefore positive.

The Fermi level follows from $f_0/f_+=2e^{m/kT}$ and $2f_+=1-f_0+q$:

$$\mu=\varepsilon+kT\ln\frac{f_0}{1-f_0+q}.$$

Take $q=-0.3$ and $U=0.20$ eV. Then $S=\sqrt{0.0904}\approx0.3007$ and $f_0=0.91/1.3007\approx0.700$. The negative fraction is $0.300$, and the positive fraction is only $1.8\times10^{-4}$. Almost every added electron has turned a $D^0$ into a $D^-$. The Fermi level is $0.196$ eV above $\varepsilon$; at $q=0$ it was $0.100$ eV above.

For $U=-0.20$ eV the same charge gives $f_+=0.340$, $f_0=0.0195$ and $f_-=0.640$. The charge is now supplied mainly by changing the balance between $D^+$ and $D^-$, and the neutral fraction hardly changes. The Fermi level moves only from $-0.100$ to $-0.092$ eV relative to $\varepsilon$. The reason is visible in $f_-/f_+=e^{(2m-U)/kT}$, which gives

$$m=\frac U2+\frac{kT}{2}\ln\frac{f_-}{f_+}.$$

When both charged states are abundant, the logarithm is of order one or smaller and the Fermi level stays within about $kT$ of $\varepsilon+U/2$. This holds for identical defects. A spread of $\varepsilon$, as in part (g), weakens the pinning: with a Gaussian spread of standard deviation $0.10$ eV, $U=-0.20$ eV and $q=-0.3$, the Fermi level moves by about $0.040$ eV instead of $0.008$ eV.

These fractions were also tested against explicit sums over all arrangements of a finite number of defects at fixed total charge. For 20000 defects the sums give the same neutral fractions, $0.69964$ and $0.01951$, to the five decimals printed.

## (f) When the factor of two may be used

**Question.** How does a magnetic field alter the weight of $D^0$? Does a field of 0.35 T, with $g=2$, matter at 300 K?

**Solution.** Let the Zeeman splitting be $2h=g\mu_BB$, where $\mu_B$ is the Bohr magneton and $B$ the field. The one-electron energies become $\varepsilon\pm h$. The empty state and the singlet have no spin moment and do not shift in this model. The weight of $D^0$ is then

$$e^{(m-h)/kT}+e^{(m+h)/kT}=2\cosh\left(\frac h{kT}\right)e^{m/kT}.$$

The factor 2 is replaced by $2\cosh(h/kT)$. For $h\ll kT$ the relative change is $\cosh(h/kT)-1\approx\tfrac12(h/kT)^2$.

At 0.35 T the splitting is $4.05\times10^{-5}$ eV, so $h/kT\approx7.8\times10^{-4}$ and the relative change is $3.1\times10^{-7}$. The field is negligible for the populations. The factor 2 fails when the splitting is comparable with $kT$, which for this field means temperatures below about 1 K.

## (g) Disorder in the defect energy

**Question.** In an amorphous network $\varepsilon$ varies from defect to defect. If $U$ is the same for all, does mass action hold for the average populations?

**Solution.** All defects share one Fermi level, so part (a) applies to each defect with its own $\varepsilon$. Denote the average over defects by angle brackets. The square root of the mass-action law for one defect is

$$\sqrt{f_+f_-}=\frac{\sqrt\kappa}{2}f_0 .$$

Average this equation and square it. The Cauchy–Schwarz inequality, $\langle ab\rangle^2\le\langle a^2\rangle\langle b^2\rangle$, with $a=\sqrt{f_+}$ and $b=\sqrt{f_-}$, then gives

$$\langle f_+\rangle\langle f_-\rangle\ \ge\ \frac\kappa4\langle f_0\rangle^2 .$$

Equality requires $f_-/f_+$ to be the same for every defect. Since this ratio is $e^{(2\mu-2\varepsilon-U)/kT}$, equality holds only without a spread of $\varepsilon$. Mass action therefore fails for the averages, and charged defects are more abundant than it would suggest.

Take a Gaussian distribution of $\varepsilon$ with standard deviation $0.10$ eV, $U=0.20$ eV, and $\mu$ placed $U/2$ above the mean of $\varepsilon$. The averages at 300 K are

$$\langle f_+\rangle=\langle f_-\rangle=0.142,\qquad \langle f_0\rangle=0.716 .$$

The two charged fractions are equal because the distribution is symmetric about its mean and reversing $s$ in part (d) exchanges $f_+$ and $f_-$. The sample has no net defect charge, yet 28% of its defects are charged, compared with 2% without the spread. Part (a) shows where they come from: at low temperature a defect with $\varepsilon>\mu$ is positive, and one with $\varepsilon<\mu-U$ is negative. Both tails of this distribution are occupied. At 300 K the tails supply about 78% of the charged defects; the rest are thermally charged defects with $\mu-U<\varepsilon<\mu$.

The ratio $\langle f_+\rangle\langle f_-\rangle/\langle f_0\rangle^2$ is $0.039$, whereas $\kappa/4=1.09\times10^{-4}$. Inserting the averages into the single-defect law would give an apparent correlation energy

$$-kT\ln(4\times0.0394)\approx0.048\ \mathrm{eV}$$

instead of the true $0.20$ eV. The error shrinks with the spread: the apparent value is $0.123$ eV for a standard deviation of $0.05$ eV and $0.196$ eV for $0.01$ eV. Unless the spread of $\varepsilon$ is small compared with $kT$, it must be taken into account when $U$ is deduced from average charge fractions. If $U$ also varies, the populations of part (a) must be averaged over the joint distribution of $\varepsilon$ and $U$.

## Table of computed values

```
temperature T = 300 K; kT = 0.025852 eV
correlation energy U = 0.20 eV; defect density = 1.0e+16 cm^-3
kappa = exp(-U/kT) = 4.3666e-04; kappa/4 = 1.0917e-04
kT ln2 = 0.01792 eV
f+ = f0 at mu-eps = -0.01792 eV
f0 = f- at mu-eps = 0.21792 eV
separation of these levels = 0.23584 eV
U below which D0 is never most probable = -0.03584 eV
populations for U > 0: mu-eps (eV), f+, f0, f-
  -0.10  9.5988e-01  4.0116e-02  1.8303e-07
   0.00  3.3328e-01  6.6657e-01  1.4553e-04
   0.10  1.0234e-02  9.7953e-01  1.0234e-02
   0.20  1.4553e-04  6.6657e-01  3.3328e-01
   0.30  1.8303e-07  4.0116e-02  9.5988e-01
largest f0, U > 0, 300 K = 0.97953
neutral density there = 9.7953e+15 cm^-3
D+ density there = 1.0234e+14 cm^-3
largest f0 if spin factor is omitted = 0.95988
charged fraction: with spin 0.02047, without 0.04012
largest f0, U > 0, 500 K = 0.91059
U = -0.20 eV, mu-eps = -0.10 eV, 300 K:
  f+ = 0.48977, f0 = 0.02047, f- = 0.48977
  neutral density = 2.0469e+14 cm^-3
fixed mean charge q = -0.3 e per defect, 300 K:
  U = 0.20 eV: f+ = 1.7802e-04, f0 = 0.69964, f- = 0.30018
    mu-eps = 0.19604 eV; f0 from sum, 20000 defects = 0.69964
  U = -0.20 eV: f+ = 3.4025e-01, f0 = 0.01951, f- = 0.64025
    mu-eps = -0.09183 eV; f0 from sum, 20000 defects = 0.01951
Gaussian spread of eps, sigma = 0.10 eV, U = 0.20 eV,
  mu - mean eps = 0.10 eV, 300 K:
  mean f+ = 0.14210, f0 = 0.71581, f- = 0.14210
  mean f+ * mean f- / (mean f0)^2 = 0.03941
  mean neutral density = 7.1581e+15 cm^-3
field = 0.35 T, g = 2: Zeeman splitting = 4.0519e-05 eV
  relative change of neutral weight = 3.071e-07
```
